# Why Hubbard–Stratonovich channels agree exactly but give different saddle points: test program

```python
"""Hubbard dimer: exact field integrals agree, their saddle points do not.

Result under test, for repulsive U:
  Omega_pair <= Omega_charge <= Omega_exact <= Omega_HF <= Omega_Ising.
K = hopping - mu*sum(q) + U*sum((n_up-1/2)(n_dn-1/2)), with
q = n_up+n_dn-1, m = n_up-n_dn, D = c_dn c_up, X = D+D^+, Y = i(D-D^+).
Q = mean q per site, M = staggered mean of m, T = temperature (k_B = 1).
alpha = share of the interaction decoupled through q; the rest goes through m.
All energies are in units of the hopping t.
"""
import numpy as np
from numpy.polynomial.hermite_e import hermegauss
from scipy.linalg import expm
from scipy.optimize import brentq, minimize, minimize_scalar
from scipy.special import expit, logsumexp

t, U, T, mu = 1.0, 4.0, 0.25, 0.5

# Fock space; mode order: site 1 up, site 2 up, site 1 down, site 2 down
lower = np.array([[0., 1.], [0., 0.]])
parity = np.diag([1., -1.])


def annihilator(k):
    out = np.eye(1)
    for j in range(4):
        out = np.kron(out, parity if j < k else lower if j == k else np.eye(2))
    return out


c = [annihilator(k) for k in range(4)]
one = np.eye(16)
num = [a.T @ a for a in c]
q = [num[i] + num[i + 2] - one for i in range(2)]
m = [num[i] - num[i + 2] for i in range(2)]
D = [c[i + 2] @ c[i] for i in range(2)]
X = [d + d.T for d in D]
Y = [1j * (d - d.T) for d in D]
V = [(num[i] - one / 2) @ (num[i + 2] - one / 2) for i in range(2)]
hop = -t * sum(c[a].T @ c[a + 1] + c[a + 1].T @ c[a] for a in (0, 2))
q_sum, V_sum = q[0] + q[1], V[0] + V[1]


def potential(K, temp):
    return -temp * logsumexp(-np.linalg.eigvalsh(K) / temp)


def average(K, temp, op):
    w, v = np.linalg.eigh(K)
    p = np.exp(-(w - w[0]) / temp)
    return np.real(np.sum(p * np.diag(v.conj().T @ op @ v)) / p.sum())


def exact_potential(u, chem, temp):
    return potential(hop - chem * q_sum + u * V_sum, temp)


def pair_potential(u, chem, temp):
    return potential(hop - chem * q_sum, temp) - u / 2


def saddle(alpha, u, chem, temp):
    """Uniform Q and staggered M of the mixed charge/spin decoupling."""
    J = (1 - alpha) * u

    def charge(E):
        def residual(Q):
            s = chem - alpha * u * Q
            return Q + 1 - expit((s + E) / temp) - expit((s - E) / temp)
        return brentq(residual, -1.5, 1.5, xtol=1e-14)

    def omega(M):
        E = np.hypot(t, J * M)
        Q = charge(E)
        s = chem - alpha * u * Q
        free = 2 * s - 2 * temp * (np.logaddexp(0, (s + E) / temp)
                                   + np.logaddexp(0, (s - E) / temp))
        return free - alpha * u * Q**2 + J * M**2 + u * (1 - 2 * alpha) / 2

    grid = np.linspace(0, 1, 201)
    k = int(np.argmin([omega(M) for M in grid]))
    M = 0.0
    if k > 0:
        M = minimize_scalar(omega, bounds=(grid[k - 1], grid[min(k + 1, 200)]),
                            method="bounded", options={"xatol": 1e-10}).x
    return omega(M), charge(np.hypot(t, J * M)), M


# Operator identities behind the freedom of channel
for i in range(2):
    assert np.allclose(V[i], q[i] @ q[i] / 2 - one / 4)
    assert np.allclose(V[i], -m[i] @ m[i] / 2 + one / 4)
    assert np.allclose(V[i], (X[i] @ X[i] + Y[i] @ Y[i]) / 4 - one / 4)
    assert np.allclose(V[i], D[i].T @ D[i] - q[i] / 2 - one / 4)

# Exact two-slice field integrals over fermion determinants, basis (c_up, c_dn^+)
T_int = 1.0
dtau = 1 / (2 * T_int)
tau_x = np.array([[0, 1], [1, 0]], complex)
tau_y = np.array([[0, -1j], [1j, 0]])
tau_z = np.diag([1, -1]).astype(complex)
hop_slice = expm(-dtau * np.kron(tau_z, -t * tau_x - mu * np.eye(2)))


def field_integral(mats, weights):
    G = len(weights)
    S = np.zeros((G, G, 2, 2, 2, 2), complex)
    S[:, :, :, 0, :, 0] = mats[:, None]
    S[:, :, :, 1, :, 1] = mats[None, :]
    B = hop_slice @ S.reshape(G * G, 4, 4)
    W = np.outer(weights, weights).ravel()
    return sum(W[j] * (W @ np.linalg.det(np.eye(4) + B[j] @ B))
               for j in range(G * G))


x, w = hermegauss(12)
w = w / w.sum()
a = np.sqrt(dtau * U)
charge_mats = np.array([expm(-1j * a * s * tau_z) for s in x])
spin_mats = np.array([np.exp(a * s) * np.eye(2) for s in x])
xp, wp = hermegauss(6)
wp = wp / wp.sum()
b = np.sqrt(dtau * U / 2)
pair_mats = np.array([expm(-1j * b * r * tau_x) @ expm(-1j * b * s * tau_y)
                      for r in xp for s in xp])
shift = np.exp(U / (2 * T_int))
Z_charge = field_integral(charge_mats, w) * shift
Z_spin = field_integral(spin_mats, w * np.exp(-a * x)) / shift
Z_pair = field_integral(pair_mats, np.outer(wp, wp).ravel()) * shift


def trotter_trace(L, temp):
    d = 1 / (temp * L)
    step = expm(-d * (hop - mu * q_sum)) @ expm(-d * U * V_sum)
    return np.trace(np.linalg.matrix_power(step, L))


Z_two = trotter_trace(2, T_int)
for Z in (Z_charge, Z_spin):
    assert abs(Z / Z_two - 1) < 1e-8
assert abs(Z_pair / Z_two - 1) < 1e-4   # six quadrature nodes per field

omega_exact = exact_potential(U, mu, T)
trotter_error = [-T * np.log(trotter_trace(L, T)) - omega_exact for L in (32, 64)]
assert abs(trotter_error[0] / trotter_error[1] - 4) < 0.1

# Normal-ordered pairing: slice identity and continuum limit
xn, wn = hermegauss(4)
wn = wn / wn.sum()
mean_slice = np.zeros((16, 16), complex)
for r, wr in zip(xn, wn):
    for s, ws in zip(xn, wn):
        z = (r + 1j * s) / np.sqrt(2)
        mean_slice += wr * ws * (expm(-1j * a * z * D[0].T)
                                 @ expm(-1j * a * np.conj(z) * D[0]))
assert np.allclose(mean_slice, one - dtau * U * D[0].T @ D[0])
normal_error = []
for L in (2000, 4000):
    d = 1 / (T * L)
    step = expm(-d * (hop - (mu + U / 2) * q_sum - U / 2 * one))
    for i in range(2):
        step = step @ (one - d * U * D[i].T @ D[i])
    Z = np.trace(np.linalg.matrix_power(step, L))
    normal_error.append(-T * np.log(Z) - omega_exact)
assert abs(normal_error[0] / normal_error[1] - 2) < 0.05

# Saddle points at the example parameters
K0 = hop - mu * q_sum
charge_sp = saddle(1.0, U, mu, T)
ising_sp = saddle(0.0, U, mu, T)
hf_sp = saddle(0.5, U, mu, T)
pair_sp = (pair_potential(U, mu, T), average(K0, T, q[0]), 0.0)
K_normal = hop - (mu + U / 2) * q_sum
normal_sp = (potential(K_normal, T) - U / 2, average(K_normal, T, q[0]), 0.0)

for alpha, (_, Q, M) in ((1.0, charge_sp), (0.0, ising_sp), (0.5, hf_sp)):
    K = K0 + alpha * U * Q * q_sum - (1 - alpha) * U * M * (m[0] - m[1])
    assert abs(average(K, T, q[0]) - Q) < 1e-5
    assert abs(average(K, T, m[0]) - M) < 1e-5

# Unrestricted searches over site-dependent fields in Fock space
res = minimize(lambda v: -(potential(K0 + v[0] * q[0] + v[1] * q[1], T)
                           - v @ v / (2 * U) - U / 2), [1.0, -0.7], method="BFGS")
assert abs(-res.fun - charge_sp[0]) < 1e-6
assert np.allclose(res.x, U * charge_sp[1], atol=1e-3)


def ising_functional(f):
    return potential(K0 - f[0] * m[0] - f[1] * m[1], T) + f @ f / (2 * U) + U / 2


starts = ([3, -3], [3, 3], [1, 0.3], [0.5, -2])
best = min(minimize(ising_functional, s, method="BFGS").fun for s in starts)
assert abs(best - ising_sp[0]) < 1e-6

for base, target in ((K0, pair_sp[0]), (K_normal, normal_sp[0])):
    res = minimize(lambda v: -(potential(base + v[0] * X[0] + v[1] * Y[0]
                                         + v[2] * X[1] + v[3] * Y[1], T)
                               - v @ v / U - U / 2),
                   [0.8, -0.5, 0.3, 0.6], method="BFGS")
    assert abs(-res.fun - target) < 1e-6 and np.max(np.abs(res.x)) < 1e-3


def gibbs_functional(f):
    trial = K0 - f[0] * m[0] - f[1] * m[1] + f[2] * q[0] + f[3] * q[1]
    return potential(trial, T) + average(trial, T, K0 + U * V_sum - trial)


res = minimize(gibbs_functional, [1.5, -1.5, 0.1, 0.1], method="BFGS")
assert abs(res.fun - hf_sp[0]) < 1e-5

# The ordering of the grand potentials over a range of parameters, with the
# Hartree-Fock and Ising saddles restricted to uniform Q and staggered M;
# a Hartree-Fock state with a net moment can lie lower away from half filling
cases = 0
for u in (0.5, 2.0, 4.0, 8.0):
    for chem in (0.0, 0.5, 1.5, 3.0):
        for temp in (0.1, 0.25, 1.0):
            chain = [pair_potential(u, chem, temp), saddle(1, u, chem, temp)[0],
                     exact_potential(u, chem, temp),
                     saddle(0.5, u, chem, temp)[0], saddle(0, u, chem, temp)[0]]
            assert np.all(np.diff(chain) > -1e-8)
            if chem == 0:
                assert abs(chain[0] - chain[1]) < 1e-9
            cases += 1

# Ordering thresholds at half filling
U_c = {}
for name, alpha in (("Ising", 0.0), ("HF", 0.5)):
    U_c[name] = t / ((1 - alpha) * np.tanh(t / (2 * T)))
    assert saddle(alpha, 0.95 * U_c[name], 0, T)[2] == 0
    assert saddle(alpha, 1.05 * U_c[name], 0, T)[2] > 0.05

# Low-temperature energies at half filling and the tuned mixture
T_low = 0.02
E_exact = -np.sqrt(U**2 / 4 + 4 * t**2)
assert abs(exact_potential(U, 0, T_low) - E_exact) < 1e-6
E_ising, E_hf = -U / 2 - t**2 / U, -U / 2 - 2 * t**2 / U
E_charge = -2 * t - U / 2
for alpha, energy in ((0.0, E_ising), (0.5, E_hf), (1.0, E_charge)):
    assert abs(saddle(alpha, U, 0, T_low)[0] - energy) < 1e-6
alpha_tuned = 1 - t**2 / (U * (-E_exact - U / 2))
tuned = saddle(alpha_tuned, U, 0, T_low)
assert abs(tuned[0] - E_exact) < 1e-6 and tuned[2] > 0.1

# First-order term in U that each saddle drops
small = 1e-4


def variance(op):
    return average(K0, T, op @ op) - average(K0, T, op)**2


drop = {"charge": sum(variance(o) for o in q) / 2,
        "Ising": -sum(variance(o) for o in m) / 2,
        "pairing": sum(variance(o) for o in X + Y) / 4}
ref = exact_potential(small, mu, T)
found = {"charge": (ref - saddle(1, small, mu, T)[0]) / small,
         "Ising": (ref - saddle(0, small, mu, T)[0]) / small,
         "pairing": (ref - pair_potential(small, mu, T)) / small}
for name in drop:
    assert abs(drop[name] - found[name]) < 1e-3

K_exact = K0 + U * V_sum
exact_m = average(K_exact, T, m[0])
assert abs(exact_m) < 1e-10

print(f"parameters: t = {t}, U = {U} t, T = {T} t, mu = {mu} t")
print(f"two-slice integral, T = {T_int} t (dimensionless Z):")
print(f"  operator trace  {Z_two:.5f}")
print(f"  charge fields   {Z_charge.real:.5f}")
print(f"  Ising fields    {Z_spin.real:.5f}")
print(f"  pairing fields  {Z_pair.real:.5f}")
print(f"  untrottered Z   {np.exp(-exact_potential(U, mu, T_int) / T_int):.5f}")
print(f"Trotter error of Omega, T = {T} t, 32 slices: {trotter_error[0]:.3e} t")
print(f"Trotter error of Omega, T = {T} t, 64 slices: {trotter_error[1]:.3e} t")
print("example: Omega (t), Q (electrons/site above 1), M (n_up - n_dn)")
print(f"  exact           {omega_exact:.5f}  {average(K_exact, T, q[0]):.5f}"
      f"  {abs(exact_m):.5f}")
for name, sp in (("pairing", pair_sp), ("charge", charge_sp),
                 ("Hartree-Fock", hf_sp), ("Ising", ising_sp),
                 ("normal-ord pair", normal_sp)):
    print(f"  {name:15s} {sp[0]:.5f}  {sp[1]:.5f}  {sp[2]:.5f}")
print(f"charge saddle potential v = U Q: {U * charge_sp[1]:.5f} t")
print(f"Ising saddle field phi = U M: {U * ising_sp[2]:.5f} t")
print(f"exact <m1^2>: {average(K_exact, T, m[0] @ m[0]):.5f} (dimensionless)")
print(f"exact <m1 m2>: {average(K_exact, T, m[0] @ m[1]):.5f} (dimensionless)")
print(f"half filling, mu = 0, T = {T} t, Omega (t):")
print(f"  exact {exact_potential(U, 0, T):.5f}")
print(f"  pairing {pair_potential(U, 0, T):.5f}")
for name, alpha in (("charge", 1), ("Hartree-Fock", 0.5), ("Ising", 0)):
    print(f"  {name} {saddle(alpha, U, 0, T)[0]:.5f}")
print(f"ordering threshold U at T = {T} t, mu = 0: Ising {U_c['Ising']:.4f} t,"
      f" Hartree-Fock {U_c['HF']:.4f} t")
print("zero-temperature energies at mu = 0 (t):")
print(f"  exact {E_exact:.5f}, charge and pairing {E_charge:.5f}")
print(f"  Hartree-Fock {E_hf:.5f}, Ising {E_ising:.5f}")
print(f"tuned alpha: {alpha_tuned:.5f}, its energy {tuned[0]:.5f} t,"
      f" its false M {tuned[2]:.5f}")
print(f"free filling Q at U = 0: {pair_sp[1]:.5f} electrons/site above 1")
print("first-order coefficient (Omega_exact - Omega_saddle)/U:")
for name in drop:
    print(f"  {name}: variance {drop[name]:.4f}, difference {found[name]:.4f}")
print(f"parameter sets on which the ordering was tested: {cases}")
print("every check passed")
```

Running it gives:

```
parameters: t = 1.0, U = 4.0 t, T = 0.25 t, mu = 0.5 t
two-slice integral, T = 1.0 t (dimensionless Z):
  operator trace  57.31882
  charge fields   57.31882
  Ising fields    57.31882
  pairing fields  57.31868
  untrottered Z   53.61825
Trotter error of Omega, T = 0.25 t, 32 slices: -1.306e-02 t
Trotter error of Omega, T = 0.25 t, 64 slices: -3.284e-03 t
example: Omega (t), Q (electrons/site above 1), M (n_up - n_dn)
  exact           -2.85657  0.00432  0.00000
  pairing         -4.06470  0.11673  0.00000
  charge          -4.04226  0.05094  0.00000
  Hartree-Fock    -2.50126  0.00243  0.86311
  Ising           -2.25000  0.00000  0.96824
  normal-ord pair -7.00124  0.99753  0.00000
charge saddle potential v = U Q: 0.20378 t
Ising saddle field phi = U M: 3.87298 t
exact <m1^2>: 0.86467 (dimensionless)
exact <m1 m2>: -0.73016 (dimensionless)
half filling, mu = 0, T = 0.25 t, Omega (t):
  exact -2.85492
  pairing -4.01815
  charge -4.01815
  Hartree-Fock -2.50034
  Ising -2.25000
ordering threshold U at T = 0.25 t, mu = 0: Ising 1.0373 t, Hartree-Fock 2.0746 t
zero-temperature energies at mu = 0 (t):
  exact -2.82843, charge and pairing -4.00000
  Hartree-Fock -2.50000, Ising -2.25000
tuned alpha: 0.69822, its energy -2.82843 t, its false M 0.56010
free filling Q at U = 0: 0.11673 electrons/site above 1
first-order coefficient (Omega_exact - Omega_saddle)/U:
  charge: variance 0.4932, difference 0.4932
  Ising: variance -0.4932, difference -0.4932
  pairing: variance 0.5068, difference 0.5068
parameter sets on which the ordering was tested: 48
every check passed
```
